# Random bidentate adsorption on a six-site hydroxyl ring

## Question

I am stuck on an exercise about steric saturation in atomic layer deposition. Six surface hydroxyls form a closed ring. A precursor molecule binds to two adjacent free hydroxyls, chosen at random, and stays there. More molecules arrive until no adjacent free pair is left. I am asked to show that the mean occupied fraction of sites is $8/9$ and that the ring fills completely in two thirds of trials.

I listed the possible final arrangements. Two are full, because three molecules can cover the ring in two ways. Three have two molecules facing each other across the ring, with a lone free site on each side. That makes five outcomes, two of them full, so I get a filling probability of $2/5$ and a mean occupancy of

$$
\frac{2\times 1+3\times\frac{2}{3}}{5}=\frac{4}{5}.
$$

What is wrong with this count? And would the $8/9$ mean anything for a real process, such as a TiCl$_4$ pulse in TiO$_2$ growth?

## Answer

Your list of final arrangements is complete, but the arrangements are not equally likely. The randomness lies in each adsorption step, so the probabilities must be built up step by step.

### The rule for one step

Number the sites 1 to 6 around the ring. There are six adjacent pairs: 1–2, 2–3, 3–4, 4–5, 5–6 and 6–1. I assume that every free pair is equally likely to react next, that binding is irreversible, that bound molecules do not move, and that a lone site cannot react.

Molecules may also strike blocked pairs, but this does not change the rule. Suppose $f$ pairs are free and each attempt picks one of the six pairs with equal probability. A given free pair is the next to react if $r$ failed attempts come first, with $r=0,1,2,\ldots$, and it is then picked. Its probability is

$$
\sum_{r=0}^{\infty}\left(\frac{6-f}{6}\right)^r\frac16
=\frac{1/6}{1-(6-f)/6}=\frac1f .
$$

Failed attempts cost time, but they do not favour any free pair.

### The filling probability

All six choices for the first molecule are equivalent by rotation. Put it on 1–2. Sites 3, 4, 5 and 6 remain as an open row, with three free pairs, each chosen with probability $1/3$:

- On 3–4, the second molecule leaves 5 and 6 free. They are adjacent, so a third molecule fills the ring.
- On 5–6, it leaves 3 and 4 free, and again a third molecule fills the ring.
- On 4–5, it leaves 3 and 6 free. They are not adjacent, so the ring is jammed with two molecules.

The probability of complete filling is therefore

$$
p=\frac13+\frac13=\frac23 .
$$

The final number of molecules is 3 with probability $p$ and 2 with probability $1-p$. Its mean is $3p+2(1-p)=2+p$. Each molecule occupies two of the six sites, so the mean jammed occupancy is

$$
\theta_\infty=\frac{2(2+p)}{6}=\frac{2+p}{3}=\frac{2+2/3}{3}=\frac89 .
$$

No single ring has occupancy $8/9$: each ends at either $2/3$ or $1$. Likewise, "two thirds of trials" is an expectation. In 20,000 simulated trials, with attempts on blocked pairs rejected, the filled fraction was 0.6696. This differs from $2/3$ by about one standard error, which is 0.0033.

### Where the count of five goes wrong

A full arrangement contains three molecules, which can arrive in $3!=6$ orders. Each order has probability $\frac16\times\frac13\times1=\frac1{18}$, because the last molecule has one choice. A jammed arrangement contains two molecules, which can arrive in $2!=2$ orders, each of probability $\frac16\times\frac13=\frac1{18}$. Hence

$$
P(\text{one given full arrangement})=\frac6{18}=\frac13,
\qquad
P(\text{one given jammed arrangement})=\frac2{18}=\frac19 .
$$

The total is $2\times\frac13+3\times\frac19=1$, as it must be. Your count gave each arrangement the weight $1/5$. That answers a different question, in which a final arrangement is drawn at random from a list.

### How the ring approaches saturation

Jamming is a long-exposure limit, whereas a real pulse has a finite length. Let each free pair react at a constant rate $k$, and define $x=kt$. Let $P_0$, $P_1$ and $P_2$ be the probabilities that a ring holds zero, one or two molecules and can still accept another. These states have six, three and one free pairs. Of the three ways out of the one-molecule state, two lead to $P_2$ and one leads to jamming. Thus

$$
\frac{dP_0}{dx}=-6P_0,\qquad
\frac{dP_1}{dx}=6P_0-3P_1,\qquad
\frac{dP_2}{dx}=2P_1-P_2,
$$

with $P_0=1$ and $P_1=P_2=0$ at $x=0$. The first equation gives $P_0=e^{-6x}$. Multiplying the second by $e^{3x}$ gives

$$
\frac{d}{dx}\left(e^{3x}P_1\right)=6e^{-3x}
\quad\Rightarrow\quad
P_1=2\left(e^{-3x}-e^{-6x}\right).
$$

Multiplying the third by $e^x$ gives

$$
\frac{d}{dx}\left(e^xP_2\right)=4\left(e^{-2x}-e^{-5x}\right).
$$

Integrating from zero,

$$
e^xP_2=2\left(1-e^{-2x}\right)-\frac45\left(1-e^{-5x}\right),
$$

$$
P_2=\frac65e^{-x}-2e^{-3x}+\frac45e^{-6x}.
$$

An empty ring will on average receive $8/3$ more molecules. A ring with one molecule will receive $8/3-1=5/3$ more, and a ring in the state $P_2$ will receive one more. Each molecule adds $1/3$ to the occupancy, so the shortfall from the jammed limit is

$$
\frac89-\theta(x)=\frac13\left(\frac83P_0+\frac53P_1+P_2\right)
=\frac{8P_0+5P_1+3P_2}{9}.
$$

In the numerator, the coefficient of $e^{-x}$ is $18/5$, that of $e^{-3x}$ is $10-6=4$, and that of $e^{-6x}$ is $8-10+12/5=2/5$. Therefore

$$
\theta(x)=\frac89-\frac25e^{-x}-\frac49e^{-3x}-\frac2{45}e^{-6x}.
$$

At short times $\theta\simeq2x$: six pairs react at rate $k$, and each reaction fills two of six sites. At long times the shortfall is $\frac25e^{-x}$, because the remaining unfinished rings are mostly waiting for one last pair to react.

### A TiCl$_4$ pulse

Suppose each molecule reacts with two hydroxyls, releases two HCl molecules and stays as a TiCl$_2$ group bound through two oxygen atoms. I take these rough values: temperature 473 K, TiCl$_4$ pressure 0.1 Torr, pulse length 0.1 s, hydroxyl density $\sigma=3.0\ \mathrm{nm^{-2}}$, and reaction probability $s=0.001$ per impact on the fresh surface. The hydroxyls are assumed to sit in separate six-site rings. This is a strong assumption: an O–Ti–O bridge spans about 0.3 nm, while hydroxyls spread evenly at this density would be about 0.6 nm apart, so the rings must be tight clusters covering roughly a tenth of the surface.

For a gas at pressure $P$, with molecular mass $m$, the impact flux is

$$
J=\frac{P}{\sqrt{2\pi mk_BT}}=1.173\times10^5\ \mathrm{nm^{-2}\,s^{-1}}.
$$

A ring has as many pairs as sites, so the fresh surface has $\sigma$ pairs per unit area. Equating the two expressions for the initial reaction rate, $\sigma k=sJ$, gives

$$
k=\frac{0.001\times1.173\times10^5}{3.0}\ \mathrm{s^{-1}}
=39.1\ \mathrm{s^{-1}},
\qquad x=kt=3.91 .
$$

The leading shortfall is $0.4e^{-3.91}\simeq0.008$, so the occupancy at the end of the pulse is 0.881, compared with 0.889 at jamming. The time needed to reach 99% of the jammed limit is $3.807/39.09=0.097$ s, so this pulse is just long enough by that criterion.

The fraction of completely filled rings is further from its limit: 0.643 instead of 0.667. The difference is $P_2\simeq1.2e^{-3.91}\simeq0.024$, the fraction of rings that still await their third molecule.

Each Ti atom uses two hydroxyls, so the Ti density at jamming is

$$
n_{\rm Ti}=\frac{\sigma\theta_\infty}{2}
=\frac{3.0\times8/9}{2}\ \mathrm{nm^{-2}}
=1.33\ \mathrm{nm^{-2}}.
$$

With a rough oxide density of 3.9 g/cm$^3$, one TiO$_2$ unit occupies 0.0340 nm$^3$. If the water pulse converts every bound Ti atom into TiO$_2$, the thickness per cycle is $1.33\times0.0340\simeq0.045$ nm.

### What crowding does

The equal-rate rule ignores the chlorine atoms left on each bound molecule. As a simple model, let every occupied site next to a pair raise its reaction barrier by $E$, which multiplies its rate by $w=e^{-E/k_BT}$.

With the first molecule on 1–2, the pairs 3–4 and 5–6 each have one occupied neighbouring site, while 4–5 has none. Their relative rates are $w$, $w$ and $1$, so

$$
p=\frac{2w}{1+2w},\qquad \theta_\infty=\frac{2+p}{3}.
$$

The second formula still holds because a ring still ends with either two or three molecules. For $w=1$ we recover $2/3$ and $8/9$. For $w\to0$, the second molecule goes opposite the first and the occupancy tends to $2/3$.

Take $E=0.05$ eV as a trial value; it is not derived from the size of the ligands. The neighbour-only rule is also crude: on a regular hexagon, molecules on 1–2 and 4–5 are only $2/\sqrt3\simeq1.15$ times as far apart as molecules on 1–2 and 3–4, so the opposite pair need not be free of crowding. At 473 K, $k_BT=0.0408$ eV and $w=0.293$. After long exposure, $p=0.37$ and the occupancy is 0.79. At the end of the 0.1 s pulse it is only 0.69, about 21% below the equal-rate value for the same pulse. One reason is that the third molecule has occupied sites on both sides, so its rate is $kw^2\simeq3.4\ \mathrm{s^{-1}}$. Its mean waiting time is about 0.3 s, longer than the pulse.

### Other ways the result can fail

**Single-bond attachment.** After long exposure, the mean number of lone sites per ring, with full rings included, is $6-2\times\frac83=\frac23$. If each then binds one more molecule through a single bond, the Ti count rises from $8/3$ to $10/3$ per ring, or by 25%. All hydroxyls are then used, and the factor of two between sites and Ti atoms no longer applies. The 25% assumes that single-bond attachment is much slower than pair binding, so that it acts only after jamming. Attachment that slow adds little within the 0.1 s pulse: at a rate of $0.01k$ per free site, the Ti count at the end of the pulse rises by only about 1%. If it competes from the start, it takes sites that would have formed pairs, and the gain after long exposure is larger, about 34% at a rate of $0.1k$ per free site.

**Motion of bound molecules.** In a ring jammed with molecules on 1–2 and 4–5, sites 3 and 6 are free. Moving the first molecule to 2–3 frees site 1, next to 6; moving it to 6–1 frees site 2, next to 3. The other molecule has two similar moves. (Chemically, each move breaks a Ti–O bond and passes the hydrogen of the newly bound hydroxyl to the released oxygen; here it is treated as a single hop.) Thus four one-site moves make room for a third molecule. With a rough attempt frequency $\nu=10^{13}\ \mathrm{s^{-1}}$ for each, one such move is expected during the pulse when

$$
4\nu t\,e^{-E_m/k_BT}=1
\quad\Rightarrow\quad
E_m=k_BT\ln(4\nu t)\simeq1.18\ \mathrm{eV}.
$$

For a barrier well above this, jammed rings stay jammed during the pulse. For a barrier near or below it, they can rearrange, and with equal adsorption rates the occupancy at the end of the pulse rises above $8/9$. With the crowding of the previous section, motion helps much less within this pulse, because the third molecule still adsorbs slowly.

**Longer rings.** The value $8/9$ belongs to six sites. Let $E_n$ be the mean number of sites finally filled on an open row of $n$ sites, with $E_0=E_1=0$. The first molecule has $n-1$ choices and splits the rest into rows of $i$ and $n-2-i$ sites, so

$$
E_n=2+\frac{2}{n-1}\sum_{i=0}^{n-2}E_i .
$$

A ring of $N$ sites becomes a row of $N-2$ after its first molecule, so its occupancy is $(2+E_{N-2})/N$. For $N=6$, $E_4=2+\frac23(0+0+2)=\frac{10}3$, which again gives $8/9$.

For large $N$, multiply the recursion by $n-1$ and subtract it from the same equation for $n+1$. With $D_n=E_{n+1}-E_n$, this gives

$$
nD_n+E_n=2+2E_{n-1}.
$$

Subtracting the equation for $n-1$ gives $nD_n=(n-2)D_{n-1}+2D_{n-2}$, or

$$
D_n-D_{n-1}=-\frac2n\left(D_{n-1}-D_{n-2}\right).
$$

Since $D_0=0$, $D_1=2$ and $D_2=0$, the differences are $D_n-D_{n-1}=-(-2)^n/n!$. Their sum gives the occupancy added per extra site in a long row:

$$
D_\infty=-\sum_{n=1}^{\infty}\frac{(-2)^n}{n!}=1-e^{-2}\simeq0.865 .
$$

This is also the long-ring occupancy, about 2.7% below $8/9$ in relative terms.

### Reading the number for a real process

Growth of TiO$_2$ from TiCl$_4$ and water is typically of order 0.05 nm per cycle, so the model's 0.045 nm has a reasonable size. This does not confirm the ring picture, because the thickness at jamming is proportional to the assumed hydroxyl density (and so, through $k=sJ/\sigma$, is the pulse time needed to come within 1% of it). Real hydroxyls are not all arranged in separate six-site rings, and their density depends on the surface and its temperature. The reaction probability is also uncertain, and the required pulse time varies inversely with it. Equal rates and purely bidentate binding are assumptions too: the trial crowding energy lowers the Ti uptake by about 21% for this pulse, while single-bond attachment to every lone site raises the jammed uptake by 25%. The value $8/9$ is therefore a property of the stated random process, and a useful reference for a real surface, but not a universal saturation coverage. The numerical output lists the values used here.

## Computed values

```
RING MODEL
Ordered histories: 18; filling: 12
Priority orders: 720; filling: 480
Probability of complete filling: 2/3 = 0.6667
Mean molecules per ring: 8/3
Mean lone sites per ring: 2/3
Mean jammed occupancy: 8/9 = 0.8889
Random trials: 20000; filled fraction: 0.6696
Standard error of filled fraction: 0.0033
Final patterns: 5; full patterns: 2
Equal-pattern filling (incorrect weighting): 2/5
Equal-pattern occupancy (incorrect weighting): 4/5
EXAMPLE INPUTS (rough typical values)
Temperature: 473 K
TiCl4 pressure: 0.1 Torr
Pulse length: 0.1 s
Hydroxyl density: 3.0 per nm2
Ring density: 0.50 per nm2
Reaction probability per impact: 0.001
TiO2 density: 3.9 g/cm3
TiCl4 molar mass: 189.67 g/mol
TiO2 molar mass: 79.86 g/mol
EXAMPLE RESULTS
Impact flux: 1.173e+05 per nm2 per s
Rate per free pair k: 39.09 per s
Scaled pulse length x = k t: 3.909
Occupancy at pulse end: 0.8809
Filled-ring fraction at pulse end: 0.6426
Scaled time to 99% of jammed limit: 3.807
Time to 99% of jammed limit: 0.0974 s
Ti density at jamming: 1.333 per nm2
Volume per TiO2 unit: 0.03400 nm3
Thickness per cycle at jamming: 0.0453 nm
Thickness per cycle for this pulse: 0.0449 nm
NEGLECTED EFFECTS
Thermal energy: 0.04076 eV
Chosen crowding energy per neighbour: 0.05 eV
Crowding rate factor w: 0.2933
Filling with crowding, long exposure: 0.3697
Occupancy with crowding, long exposure: 0.7899
Occupancy with crowding, pulse end: 0.6946
Occupancy if a third molecule never fits: 0.6667
Extra Ti if all lone OH bind singly: 25.0 %
Attempt frequency for motion: 1e+13 per s
One-site moves that undo jamming: 4
Barrier for one such move per pulse: 1.183 eV
Occupancy of a 100-site ring: 0.8647
```
